# Maximum deflection of a projectile in an inelastic binary collision: a numerical check

```python
"""Largest laboratory deflection in an inelastic binary collision.

Result under test: sin(psi_max) = r, r = (M2/M1)*sqrt(1 - Q/Ec), if r < 1.
M1, M2: projectile and target masses; target initially at rest.
E0: initial laboratory energy; Ec = M2*E0/(M1+M2).
Q: fixed energy lost to electronic excitation, 0 <= Q <= Ec.
psi: laboratory deflection; theta: centre-of-mass deflection.
Energies are in eV, masses in u, lengths in nm unless stated otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import brentq, minimize_scalar


def ratio(m1, m2, e0, q):
    ec = m2 * e0 / (m1 + m2)
    return m2 / m1 * np.sqrt(1 - q / ec)


def scan_limit(m1, m2, e0, q):
    """Scan recoil directions using laboratory conservation laws only."""
    p0 = np.sqrt(2 * m1 * e0)
    a = 1 / (2 * m1) + 1 / (2 * m2)
    cos_edge = min(1.0, np.sqrt(4 * a * q) * m1 / p0)
    phi = np.arccos(cos_edge) * np.sin(np.linspace(0, np.pi / 2, 200001))
    linear = p0 * np.cos(phi) / m1
    root = np.sqrt(np.maximum(linear**2 - 4 * a * q, 0))
    largest = 0.0
    for sign in (-1, 1):
        p2 = (linear + sign * root) / (2 * a)
        angle = np.arctan2(p2 * np.sin(phi), p0 - p2 * np.cos(phi))
        largest = max(largest, float(np.max(angle)))
    return largest


# Symbolic limit from the laboratory energy and momentum balance.
A, B, speed, initial, loss = sp.symbols("A B speed initial loss", positive=True)
sin2 = sp.symbols("sin2")
cosine = sp.sqrt(1 - sin2)
balance = (A * initial**2 / 2 - loss - A * speed**2 / 2
           - A**2 * (initial**2 + speed**2
                     - 2 * initial * speed * cosine) / (2 * B))
disc = sp.expand(sp.discriminant(sp.expand(balance), speed))
solution = sp.solve(disc, sin2)
Ec_symbol = A * B * initial**2 / (2 * (A + B))
assert len(solution) == 1
assert sp.simplify(solution[0] - (B / A)**2 * (1 - loss / Ec_symbol)) == 0

# Numerical scans: heavy projectiles, and light ones on both sides of r = 1.
for m1, m2, fraction in [(75, 28, 0), (75, 28, 0.4), (40, 39, 0.1),
                         (28, 75, 0.95), (28, 75, 0.88),
                         (28, 75, 0.84), (28, 75, 0.2)]:
    energy = 1000.0
    q = fraction * m2 * energy / (m1 + m2)
    r = ratio(m1, m2, energy, q)
    expected = np.arcsin(r) if r < 1 else np.pi
    assert abs(scan_limit(m1, m2, energy, q) - expected) < 1e-6

# Example inputs: As on Si-28; Q is a round model value.
M1, M2, M30 = 74.92, 27.98, 29.97
Z1, Z2 = 33, 14
E0, Q = 100e3, 700.0
mu = M2 / M1
Ec = M2 * E0 / (M1 + M2)
f = np.sqrt(1 - Q / Ec)
r = ratio(M1, M2, E0, Q)
limit = np.arcsin(r)
elastic = np.arcsin(mu)
v0 = np.sqrt(2 * E0 * const.e / (M1 * const.atomic_mass))
Vcm = M1 * v0 / (M1 + M2)
w = M2 * f * v0 / (M1 + M2)
E1 = E0 * (M1**2 - (M2 * f)**2) / (M1 + M2)**2
recoil = E0 - Q - E1
p0, p1 = np.sqrt(2 * M1 * E0), np.sqrt(2 * M1 * E1)
recoil_from_momentum = (p0**2 + p1**2 - 2*p0*p1*np.cos(limit)) / (2*M2)
assert abs(recoil - recoil_from_momentum) < 1e-7 * E0

# Small-loss shift against a direct scan.
small = 1e-3
scan_shift = scan_limit(M1, M2, E0, small * Ec) - elastic
linear_small = -np.tan(elastic) * small / 2
assert abs(scan_shift / linear_small - 1) < 1e-3
linear_shift = -np.tan(elastic) * Q / (2 * Ec)

# Two energies at one angle, against roots of the laboratory balance.
probe = np.radians(15)
branch = np.sqrt(r**2 - np.sin(probe)**2)
speeds = np.array([np.cos(probe) - branch, np.cos(probe) + branch])
branch_E = E0 * (M1 / (M1 + M2) * speeds)**2
lab_roots = np.sort(np.roots([1 + M1 / M2, -2 * M1 / M2 * np.cos(probe),
                              M1 / M2 - 1 + Q / E0]).real)
assert np.allclose(branch_E, E0 * lab_roots**2, rtol=1e-10)

# Classical scattering in the universal screened Coulomb potential.
a0 = const.physical_constants["Bohr radius"][0] * 1e9
screen = 0.8854 * a0 / (Z1**0.23 + Z2**0.23)
coulomb = Z1 * Z2 * const.e / (4 * np.pi * const.epsilon_0) * 1e9
nodes, weights = np.polynomial.legendre.leggauss(80)
t = (nodes + 1) * np.pi / 4
weights = weights * np.pi / 4


def universal(x):
    return (0.1818*np.exp(-3.2*x) + 0.5099*np.exp(-0.9423*x)
            + 0.2802*np.exp(-0.4029*x) + 0.02817*np.exp(-0.2016*x))


def scatter(b, screening=universal):
    def radial(dist):
        return 1 - coulomb*screening(dist/screen)/(dist*Ec) - (b/dist)**2
    closest = brentq(radial, 1e-6, 10, xtol=1e-16)
    u = np.sin(t)
    integral = np.sum(weights * np.cos(t) / np.sqrt(radial(closest / u)))
    return np.pi - 2 * b / closest * integral, closest


for b in (0.003, 0.01, 0.05):
    rutherford = 2 * np.arctan(coulomb / (2 * Ec * b))
    assert abs(scatter(b, lambda x: 1.0 + 0*x)[0] - rutherford) < 1e-6


def firsov(dist):
    z = Z1 + Z2
    front = 0.35 * z**(5/3) * const.hbar * v0 / (a0*1e-9) / const.e
    return front / (1 + 0.16 * z**(1/3) * dist / a0)**5


def deflection(b, variable=False):
    theta, closest = scatter(b)
    q = firsov(closest) if variable else Q
    rr = ratio(M1, M2, E0, q)
    return np.arctan2(rr * np.sin(theta), 1 + rr * np.cos(theta))


def peak(variable):
    found = minimize_scalar(lambda b: -deflection(b, variable),
                            bounds=(1e-4, 0.1), method="bounded",
                            options={"xatol": 1e-10})
    return found.x, -found.fun


b_peak, trajectory_limit = peak(False)
assert abs(trajectory_limit - limit) < 1e-7
b_var, variable_limit = peak(True)


def tangency(b):
    theta, closest = scatter(b)
    return np.cos(theta) + ratio(M1, M2, E0, firsov(closest))


b_c = brentq(tangency, 1e-5, 0.1)
Q_c = firsov(scatter(b_c)[1])
lower = np.arcsin(ratio(M1, M2, E0, Q_c))
assert lower - 1e-9 <= variable_limit <= elastic + 1e-9

# Repeated collisions in silicon, taken as randomly placed atoms.
lattice = 0.543
density = 8 / lattice**3
b_max = density**(-1/3) / np.sqrt(np.pi)
b_grid = np.linspace(1e-5, b_max, 800)
psi_grid = np.array([deflection(b) for b in b_grid])
path = 10.0
rms = np.sqrt(density * path
              * trapezoid(2*np.pi*b_grid*psi_grid**2, b_grid))
b_in = brentq(lambda b: deflection(b) - limit/2, 1e-6, b_peak)
b_out = brentq(lambda b: deflection(b) - limit/2, b_peak, b_max)
free_path = 1 / (density * np.pi * (b_out**2 - b_in**2))

# Vibrating target: rms velocity per axis from a rough Einstein temperature.
T, T_vib = 300.0, 500.0
T_eff = T_vib / 2 / np.tanh(T_vib / (2*T))
u_vib = np.sqrt(const.k * T_eff / (M2 * const.atomic_mass))


def moving_limit(direction):
    ux, uy = u_vib*np.cos(direction), u_vib*np.sin(direction)
    vx = (M1*v0 + M2*ux) / (M1 + M2)
    vy = M2*uy / (M1 + M2)
    g2 = (v0 - ux)**2 + uy**2
    ec = M1*M2/(M1+M2) * const.atomic_mass * g2 / (2*const.e)
    final = M2/(M1+M2) * np.sqrt(g2 * (1 - Q/ec))
    return np.arctan2(vy, vx) + np.arcsin(final/np.hypot(vx, vy))


vibration = max(abs(moving_limit(d) - limit)
                for d in np.linspace(0, 2*np.pi, 361))
isotope = np.arcsin(ratio(M1, M30, E0, Q))
binding = 15.0
binding_shift = np.arcsin(ratio(M1, M2, E0, Q + binding)) - limit
electron_p = np.sqrt(2 * const.m_e / const.atomic_mass * Q)
electron_angle = electron_p / p1
relativity = E0*const.e / (M1*const.atomic_mass*const.c**2)

deg = np.degrees
print(f"Projectile As mass: {M1:.2f} u; target Si-28 mass: {M2:.2f} u")
print(f"Initial energy E0: {E0/1e3:.1f} keV; chosen loss Q: {Q/1e3:.2f} keV")
print(f"Mass ratio M2/M1: {mu:.4f}")
print(f"Centre-of-mass energy Ec: {Ec/1e3:.2f} keV")
print(f"Q/Ec: {Q/Ec:.4f}; speed factor f: {f:.4f}; r: {r:.4f}")
print(f"Initial projectile speed: {v0/1e3:.1f} km/s")
print(f"Centre-of-mass speed V: {Vcm/1e3:.1f} km/s")
print(f"Final projectile speed in that frame w: {w/1e3:.1f} km/s")
print(f"Elastic limiting angle: {deg(elastic):.3f} deg")
print(f"Inelastic limiting angle: {deg(limit):.3f} deg = {limit:.4f} rad")
print(f"Limit from laboratory scan: {deg(scan_limit(M1,M2,E0,Q)):.3f} deg")
print(f"Limit from trajectories: {deg(trajectory_limit):.3f} deg")
print(f"Centre-of-mass angle at limit: {deg(np.arccos(-r)):.2f} deg")
print(f"Exact shift due to Q: {deg(limit-elastic):.4f} deg")
print(f"Small-Q estimate of shift: {deg(linear_shift):.4f} deg")
print(f"Projectile energy at limit: {E1/1e3:.2f} keV")
print(f"Recoil energy at limit: {recoil/1e3:.2f} keV")
print(f"Lower energy at {deg(probe):.0f} deg: {branch_E[0]/1e3:.2f} keV")
print(f"Upper energy at {deg(probe):.0f} deg: {branch_E[1]/1e3:.2f} keV")
for fraction in (0.25, 0.5, 0.75, 0.95):
    angle = np.arcsin(ratio(M1, M2, E0, fraction*Ec))
    print(f"Limit for Q/Ec = {fraction:.2f}: {deg(angle):.2f} deg")
threshold = 1 - (M2/M1)**2
print(f"Si-28 on As: confinement needs Q/Ec > {threshold:.4f}")
print(f"Impact parameter at limit, fixed Q: {b_peak:.5f} nm")
print(f"Firsov Q at self-consistent tangency: {Q_c:.0f} eV")
print(f"Firsov lower bound on maximum: {deg(lower):.4f} deg")
print(f"Firsov maximum over trajectories: {deg(variable_limit):.4f} deg")
print(f"Si-30 mass: {M30:.2f} u; its limit: {deg(isotope):.3f} deg")
print(f"Rough Einstein temperature: {T_vib:.0f} K; target at {T:.0f} K")
print(f"Rms target velocity per axis: {u_vib:.0f} m/s")
print(f"Largest shift at that target speed: {deg(vibration):.4f} deg")
print(f"Rough lattice binding added to Q: {binding:.0f} eV")
print(f"Shift from lattice binding: {deg(binding_shift):.4f} deg")
print(f"One electron taking all Q, angle scale: {deg(electron_angle):.4f} deg")
print(f"Relativistic parameter E0/(M1 c^2): {relativity:.2e}")
print(f"Rough Si lattice parameter: {lattice:.3f} nm")
print(f"Mean path between deflections > half limit: {free_path:.1f} nm")
print(f"Rms sum of deflections over {path:.0f} nm: {deg(rms):.1f} deg")
print("done: every assertion held")
```

Printed output:

```
Projectile As mass: 74.92 u; target Si-28 mass: 27.98 u
Initial energy E0: 100.0 keV; chosen loss Q: 0.70 keV
Mass ratio M2/M1: 0.3735
Centre-of-mass energy Ec: 27.19 keV
Q/Ec: 0.0257; speed factor f: 0.9870; r: 0.3686
Initial projectile speed: 507.5 km/s
Centre-of-mass speed V: 369.5 km/s
Final projectile speed in that frame w: 136.2 km/s
Elastic limiting angle: 21.929 deg
Inelastic limiting angle: 21.631 deg = 0.3775 rad
Limit from laboratory scan: 21.631 deg
Limit from trajectories: 21.631 deg
Centre-of-mass angle at limit: 111.63 deg
Exact shift due to Q: -0.2985 deg
Small-Q estimate of shift: -0.2969 deg
Projectile energy at limit: 45.81 keV
Recoil energy at limit: 53.49 keV
Lower energy at 15 deg: 26.23 keV
Upper energy at 15 deg: 79.99 keV
Limit for Q/Ec = 0.25: 18.87 deg
Limit for Q/Ec = 0.50: 15.31 deg
Limit for Q/Ec = 0.75: 10.76 deg
Limit for Q/Ec = 0.95: 4.79 deg
Si-28 on As: confinement needs Q/Ec > 0.8605
Impact parameter at limit, fixed Q: 0.00430 nm
Firsov Q at self-consistent tangency: 743 eV
Firsov lower bound on maximum: 21.6127 deg
Firsov maximum over trajectories: 21.6127 deg
Si-30 mass: 29.97 u; its limit: 23.272 deg
Rough Einstein temperature: 500 K; target at 300 K
Rms target velocity per axis: 330 m/s
Largest shift at that target speed: 0.0249 deg
Rough lattice binding added to Q: 15 eV
Shift from lattice binding: -0.0064 deg
One electron taking all Q, angle scale: 0.0192 deg
Relativistic parameter E0/(M1 c^2): 1.43e-06
Rough Si lattice parameter: 0.543 nm
Mean path between deflections > half limit: 34.2 nm
Rms sum of deflections over 10 nm: 11.2 deg
done: every assertion held
```
